# Nonlinear Hall current from the Berry curvature dipole in two dimensions, part 2

A nonmagnetic conductor is driven by a uniform electric field $\mathbf E(t)=\mathrm{Re}\left(\boldsymbol{\mathcal E}\,\mathrm e^{i\omega t}\right)$, with no magnetic field. Time reversal forbids a Hall current linear in the field, but allows one quadratic in it. We want the form of this current in two dimensions and the point groups that permit it.

SI units are used and the electron charge is $-e$. Repeated Cartesian indices are summed, $\partial_a=\partial/\partial k_a$, and $\int_k=\sum_{\rm bands}\int d^dk/(2\pi)^d$ in $d$ dimensions. The cell-periodic state $|n\rangle$, also written $|u_{\mathbf k}\rangle$, is an eigenstate of $H(\mathbf k)$ with energy $\varepsilon$. Its Berry curvature is
$$\Omega_{ab}=\partial_aA_b-\partial_bA_a=i\langle\partial_an|\partial_bn\rangle-i\langle\partial_bn|\partial_an\rangle=-2\,\mathrm{Im}\langle\partial_an|\partial_bn\rangle=\epsilon_{abd}\Omega_d, \tag{3}$$
with $A_a=i\langle n|\partial_an\rangle$. For the upper band of $H=d_0+\mathbf d\cdot\boldsymbol\sigma$, where $\boldsymbol\sigma$ are the Pauli matrices,
$$\Omega^{(+)}_{xy}=-\frac{\mathbf d\cdot(\partial_x\mathbf d\times\partial_y\mathbf d)}{2|\mathbf d|^3}. \tag{5}$$
The antiunitary time-reversal operator $\Theta$ takes $\mathbf k$ to $-\mathbf k$ and reverses $\Omega$.

The occupation $f$ relaxes in a time $\tau$ toward the Fermi function $f_0(\varepsilon)$ with chemical potential $\mu$ and temperature $T$:
$$\partial_tf-\frac e\hbar E_b\,\partial_bf=-\frac{f-f_0}\tau. \tag{6}$$
A Fermi sea displaced by $-\mathbf Q$ has the occupation $f_0(\mathbf k+\mathbf Q)$. The Berry curvature dipole is
$$D_{bd}=\int_kf_0\,\partial_b\Omega_d=-\int_k\Omega_d\,\partial_bf_0=\int_k\left(-\frac{\partial f_0}{\partial\varepsilon}\right)\Omega_d\,\partial_b\varepsilon. \tag{14}$$
The first form is called the Fermi-sea form and the last the Fermi-surface form. The second-order current is
$$j_a=\mathrm{Re}\left(j_a^0+j_a^{2\omega}\mathrm e^{2i\omega t}\right),\qquad j_a^0=\chi_{abc}\mathcal E_b\mathcal E_c^*,\qquad j_a^{2\omega}=\chi_{abc}\mathcal E_b\mathcal E_c,$$
$$\chi_{abc}=-\epsilon_{adc}\,P(\omega)\,D_{bd},\qquad P(\omega)=\frac{e^3\tau}{2\hbar^2(1+i\omega\tau)}. \tag{16}$$
A program tests the steps numerically.

### Two dimensions

With $\mathbf k$ in the plane, (3) has the single component $\Omega_{xy}=\Omega_z\equiv\Omega$, and $D_{bz}\equiv D_b$ has two components. For in-plane $a,c$ one has $\epsilon_{azc}=-\epsilon_{acz}=-\epsilon_{ac}$, with $\epsilon_{xy}=-\epsilon_{yx}=1$. Hence $\chi_{abc}=\epsilon_{ac}PD_b$, and since $\epsilon_{ac}\mathcal E_c=(\mathcal E_y,-\mathcal E_x)=(\boldsymbol{\mathcal E}\times\hat{\mathbf z})_a$,
$$\mathbf j^{2\omega}=P\,(\mathbf D\cdot\boldsymbol{\mathcal E})\,\boldsymbol{\mathcal E}\times\hat{\mathbf z},\qquad \mathbf j^0=\mathrm{Re}\left[P\,(\mathbf D\cdot\boldsymbol{\mathcal E})\,\boldsymbol{\mathcal E}^*\times\hat{\mathbf z}\right]. \tag{17}$$
The nonzero components are $\chi_{xby}=PD_b$ and $\chi_{ybx}=-PD_b$. At zero temperature $-\partial f_0/\partial\varepsilon=\delta(\varepsilon-\mu)$. Writing $d^2k=d\ell\,d\varepsilon/|\nabla\varepsilon|$ in (14), with $\hat{\mathbf n}=\nabla\varepsilon/|\nabla\varepsilon|$ the normal pointing from filled to empty states,
$$\mathbf D=\oint_{\rm FS}\frac{d\ell}{(2\pi)^2}\,\Omega\,\hat{\mathbf n}. \tag{18}$$
A displacement of the Fermi sea by $-\mathbf Q$ fills a sliver of width $-\mathbf Q\cdot\hat{\mathbf n}$ along the contour, and so changes the curvature held by occupied states by $-\mathbf Q\cdot\mathbf D$. The dipole is the rate at which a rigid shift of the sea collects net curvature.

## 6. Polarization and frequency

For linear polarization $\boldsymbol{\mathcal E}=E\hat{\mathbf e}$ with real $E$, both currents point along $\hat{\mathbf e}\times\hat{\mathbf z}$, perpendicular to the field, and are proportional to $\mathbf D\cdot\hat{\mathbf e}$. They are largest for $\mathbf E\parallel\mathbf D$ and vanish for $\mathbf E\perp\mathbf D$. The rectified part carries $\mathrm{Re}[1/(1+i\omega\tau)]=1/(1+\omega^2\tau^2)$, and the second harmonic has modulus $\propto(1+\omega^2\tau^2)^{-1/2}$ and phase lag $\arctan\omega\tau$. As $\omega\to0$ the two parts become equal, and a static field, for which they add, gives
$$\mathbf j=\frac{e^3\tau}{\hbar^2}(\mathbf D\cdot\mathbf E)\,\mathbf E\times\hat{\mathbf z}.$$
For $\omega\tau\gg1$ the rectified part falls as $1/(\omega^2\tau)$ while the second harmonic tends to the modulus $e^3|\mathbf D\cdot\hat{\mathbf e}|E^2/(2\hbar^2\omega)$, independent of $\tau$.

For general polarization write $M_a=\epsilon_{ac}D_b\,\mathcal E_b\mathcal E_c^*$. Since $1/(1+i\omega\tau)=(1-i\omega\tau)/(1+\omega^2\tau^2)$, one has $\mathrm{Re}[M_a/(1+i\omega\tau)]=(\mathrm{Re}M_a+\omega\tau\,\mathrm{Im}M_a)/(1+\omega^2\tau^2)$. The imaginary part of $\mathcal E_b\mathcal E_c^*$ is antisymmetric in $b,c$ and equals $\epsilon_{bc}S$ with $S=\mathrm{Im}(\mathcal E_x\mathcal E_y^*)$. With $\epsilon_{ac}\epsilon_{bc}=\delta_{ab}$ this gives $\mathrm{Im}M_a=D_aS$. The part of the rectified current that is odd in the helicity therefore flows along $\mathbf D$:
$$\mathbf j^0_{\rm hel}=\frac{e^3\tau}{2\hbar^2}\,\frac{\omega\tau}{1+\omega^2\tau^2}\,S\,\mathbf D. \tag{19}$$
The amplitude $\boldsymbol{\mathcal E}=E(1,-i)/\sqrt2$ gives $\mathbf E(t)=E(\cos\omega t,\sin\omega t)/\sqrt2$, a counterclockwise rotation; for it $\mathcal E_x\mathcal E_y^*=iE^2/2$ and $S=+E^2/2$. The clockwise field has $S=-E^2/2$. For $\mathbf D=D_x\hat{\mathbf x}$ the helicity-even part has $\mathrm{Re}M_x=D_x\,\mathrm{Re}(\mathcal E_x\mathcal E_y^*)=0$ and $\mathrm{Re}M_y=-D_x|\mathcal E_x|^2=-D_xE^2/2$. Together,
$$\mathbf j^0=\frac{e^3\tau D_xE^2}{4\hbar^2(1+\omega^2\tau^2)}\,(\pm\omega\tau,\,-1), \tag{20}$$
with the upper sign for counterclockwise rotation. For $\omega\tau\gg1$, $j_x^0\to\pm e^3D_xE^2/(4\hbar^2\omega)$. This is an intraband circular photogalvanic current. In this limit the Fermi sea oscillates freely, with displacement along $x$ a quarter period out of phase with $E_x$, which for circular polarization is in phase or in antiphase with $E_y$; the product of the two has a nonzero mean that contains no collision time. The interband injection current differs in this respect: there absorption changes the velocity of the carriers at a constant rate, and the steady current in a relaxation-time model is that rate times $\tau$. The window for the $\tau$-free limit is $1/\tau\ll\omega\ll\text{gap}/\hbar$.

## 7. Point-group constraint in two dimensions

Let a symmetry of the layer act on in-plane vectors by an orthogonal $2\times2$ matrix $R$, and on the cell-periodic states by a unitary operator $U$, with $UH(\mathbf k)U^\dagger=H(R\mathbf k)$. Then $\varepsilon(R\mathbf k)=\varepsilon(\mathbf k)$ and $|u_{\mathbf k}\rangle=U^\dagger|u_{R\mathbf k}\rangle$ up to a phase. A fractional translation contributes only a further $\mathbf k$-dependent phase, and phases leave $\Omega$ unchanged. With $\mathbf k'=R\mathbf k$ the chain rule gives $\partial_a=R_{ia}\partial'_i$, the operator $U$ drops out of the scalar product in (3), and
$$\Omega_{xy}(\mathbf k)=R_{ix}R_{jy}\,\Omega_{ij}(R\mathbf k)=(R_{xx}R_{yy}-R_{yx}R_{xy})\,\Omega(R\mathbf k)=\det R\;\Omega(R\mathbf k). \tag{21}$$
The curvature is a pseudoscalar in the plane. Differentiating (21) gives $\partial_b\Omega(\mathbf k)=\det R\,R_{ib}\,(\partial_i\Omega)(R\mathbf k)$. Multiplying by $f_0(\varepsilon(\mathbf k))=f_0(\varepsilon(R\mathbf k))$ and changing the integration variable to $R\mathbf k$, with unit Jacobian, gives $\mathbf D=\det R\,R^T\mathbf D$. Multiplying by $\det R\,R$ and using $(\det R)^2=1$,
$$\mathbf D=\det R\;R\,\mathbf D. \tag{22}$$
The same steps show that a crystal obtained by applying $R$ to another has the dipole $\det R\,R\mathbf D$; $\mathbf D$ is a pseudovector. Time reversal was not used, and (22) holds for each band, or each set of bands that the symmetry maps onto itself.

Every element of $O(2)$ is a rotation $R(\theta)$ with determinant $+1$ or a reflection in a line with determinant $-1$.

For a rotation, (22) reads $(R(\theta)-1)\mathbf D=0$, and
$$\det(R(\theta)-1)=(\cos\theta-1)^2+\sin^2\theta=2-2\cos\theta,$$
which is nonzero unless $\theta$ is a multiple of $2\pi$. Any nontrivial rotation forces $\mathbf D=0$.

For a reflection $M(\alpha)$ in the line at angle $\alpha$, with tangent $\hat{\mathbf t}$ and normal $\hat{\mathbf n}$, one has $M\hat{\mathbf t}=\hat{\mathbf t}$ and $M\hat{\mathbf n}=-\hat{\mathbf n}$. Equation (22) reads $\mathbf D=-M\mathbf D$, which for $\mathbf D=D_t\hat{\mathbf t}+D_n\hat{\mathbf n}$ gives $D_t=-D_t$ and $D_n=D_n$. The dipole is perpendicular to the mirror line, the opposite of the rule for a polar vector.

For two reflections, write $M(\alpha)=R(\alpha)\,\varsigma\,R(-\alpha)$ with $\varsigma=\mathrm{diag}(1,-1)$. Conjugation by $\varsigma$ reverses the off-diagonal elements of a rotation matrix, $\varsigma R(\theta)\varsigma=R(-\theta)$, so $M(\alpha)=R(2\alpha)\varsigma$ and
$$M(\alpha)M(\beta)=R(2\alpha)\,\varsigma R(2\beta)\varsigma=R(2\alpha-2\beta).$$
This is the identity only if $\alpha-\beta$ is a multiple of $\pi$, that is, if the lines coincide. Two distinct mirror directions imply a rotation and hence $\mathbf D=0$; directly, $\mathbf D$ cannot be perpendicular to both.

A group with no nontrivial rotation thus has at most one reflection. The dipole can be nonzero only for the in-plane groups $\{1\}$, where its direction is free, and $\{1,M\}$, where it lies along the mirror normal. The largest symmetry compatible with the effect is a single mirror line. Parallel mirror or glide lines of the space group share one matrix $R$ and count as one. The program tests the determinant, the composition rule and the action on $\hat{\mathbf t}$ and $\hat{\mathbf n}$ symbolically.

A real layer has thickness, and its symmetry operations have the block form $R\oplus(\pm1)$. Only $R$ enters (21). Inversion has $R=-1=R(\pi)$ and removes the dipole, as do all proper and improper rotations about the layer normal other than the reflection $\sigma_h$ in the layer plane. That reflection has $R=1$ and imposes nothing. A twofold axis lying in the plane has $R$ equal to the reflection in that axis and acts as a mirror line. The allowed layer point groups are therefore $C_1$, $C_s$ with either orientation of the mirror plane, $C_2$ with an in-plane axis, and $C_{2v}$ with an in-plane axis, whose two mirror planes are $\sigma_h$ and one vertical plane. In a magnetic crystal an operation combined with $\Theta$ maps $\mathbf k\to-R\mathbf k$ and multiplies $\Omega$ by $-\det R$; the two extra signs cancel in $\mathbf D$, and (22) holds with the same $R$.

With one mirror line along $y$, $\mathbf D=D_x\hat{\mathbf x}$. A field across the mirror line drives a current along it, $j_y^{2\omega}=-PD_x\mathcal E_x^2$, and a field along the mirror line drives none. This agrees with the mirror acting on the current directly: for $\mathbf E\parallel\hat{\mathbf y}$ the field is mirror symmetric and no $j_x$ can flow, while for $\mathbf E\parallel\hat{\mathbf x}$ the mirror reverses $\mathbf E$, leaves $E^2$ unchanged and permits $j_y$.

The theorem constrains $\mathbf D$, not every second-order response. Under a rotation by $\theta$, $j_x+ij_y$ acquires $\mathrm e^{i\theta}$ and $(E_x-iE_y)^2$ acquires $\mathrm e^{-2i\theta}$; these factors are equal for $\theta=2\pi/3$. A threefold axis thus permits a term $j_x+ij_y\propto(E_x-iE_y)^2$, which has a transverse component for most field directions. It cannot come from (16), but scattering mechanisms outside (6) are not barred by symmetry from producing it.

### Lattice tests

The program evaluates the Fermi-surface form of (14) for the upper band of two-band lattice models, using (5) with finite-difference derivatives on a uniform grid spanned by the reciprocal vectors. The honeycomb family has bond vectors $\boldsymbol\delta_1=a_0(0,1)$, $\boldsymbol\delta_{2,3}=a_0(\pm\sqrt3/2,-1/2)$, lattice vectors $\mathbf a_1=\boldsymbol\delta_2-\boldsymbol\delta_3$, $\mathbf a_2=\boldsymbol\delta_3-\boldsymbol\delta_1$, $\mathbf a_3=\boldsymbol\delta_1-\boldsymbol\delta_2$, and
$$d_x-id_y=-\sum_jt_j\mathrm e^{i\mathbf k\cdot\boldsymbol\delta_j}-t_c\sum_j\mathrm e^{i\mathbf k\cdot\boldsymbol\rho_j},\quad d_z=m+2t_H\sum_j\sin\mathbf k\cdot\mathbf a_j,\quad d_0=2\sum_jt'_j\cos\mathbf k\cdot\mathbf a_j ,$$
where $\boldsymbol\rho_j$ are the three images of $a_0(\sqrt3/2,5/2)$ under threefold rotation. Equal $t_j$ with a sublattice offset $m$ give $C_{3v}$. The hopping $t_c$ uses three of the six vectors of length $\sqrt7a_0$, keeps the threefold axis and removes the mirrors; the program tests that the squared energy at mirror-related points differs, and finds a maximum difference of $0.077$ in units of the squared hopping. Setting $m=0$ with a Haldane term $t_H$ makes $d_0,d_x$ even and $d_y,d_z$ odd in $\mathbf k$, so that $\sigma_xH(-\mathbf k)\sigma_x=H(\mathbf k)$ for any $t_j$ and $t'_j$: this is a twofold rotation with time reversal broken, and $\Omega$ is even and nonzero. A single $t'_1$ on the $C_{3v}$ model keeps only the mirror $x\to-x$, which exchanges $\boldsymbol\delta_2$ and $\boldsymbol\delta_3$ and reverses $\mathbf a_1$. Unequal $t'_1,t'_2$ with $t_c$ leave $C_1$. The square family has $\mathbf d=(\cos k_xa_0+\lambda\sin k_xa_0,\ \cos k_ya_0,\ m)$ and $d_0$ a combination of the two cosines. For $\lambda=0$ the Hamiltonian is even in $k_x$ and in $k_y$, giving two mirror lines with $\Omega\propto\sin k_xa_0\sin k_ya_0$; for $\lambda\ne0$ only $k_y\to-k_y$ remains, whose mirror line is the $x$ axis. The parameter values are in the program.

The table gives $\mathbf D$ in units of $a_0$, with unit hopping and $k_BT=0.05$. The scale is the integral (14) with the integrand replaced by its modulus, averaged over the two components; it measures what the dipole would be without cancellation.

| model | $D_x$ | $D_y$ | scale |
|---|---|---|---|
| $C_{3v}$ | $5\times10^{-12}$ | $-2\times10^{-12}$ | 0.107 |
| $C_3$ | $4\times10^{-12}$ | $-2\times10^{-12}$ | 0.105 |
| $C_2$ | $2\times10^{-13}$ | $2\times10^{-12}$ | 0.116 |
| $C_{2v}$ | $1\times10^{-12}$ | $7\times10^{-13}$ | 0.059 |
| mirror line $x$ | $1\times10^{-12}$ | $-0.0076$ | 0.066 |
| mirror line $y$ | $-0.0348$ | $-1\times10^{-12}$ | 0.085 |
| $C_1$ | $-0.0275$ | $0.0085$ | 0.078 |

The forbidden components lie ten or more orders of magnitude below the scale and are numerical zeros; the allowed ones are between about a tenth and four tenths of it. The $C_3$ and $C_2$ rows show that a rotation alone removes the dipole. The program also builds rotated and reflected copies of the $C_1$ model from transformed bond vectors and tests that their dipoles equal $\det R\,R\mathbf D$.

## 8. Tilted massive Dirac cones

A simple continuum model with time reversal, a gap and one mirror line has two valleys $s=\pm1$ and no spin:
$$H_s=s\hbar wk_x+\hbar v(sk_x\sigma_x+k_y\sigma_y)+\Delta\sigma_z,$$
with $\mathbf k$ measured from the valley centre. Put $\mathbf p=\hbar v\mathbf k$, an energy, $\eta=w/v$ with $|\eta|<1$, and $\rho=\sqrt{p^2+\Delta^2}$. The upper band is $\varepsilon_s=s\eta p_x+\rho$. Time reversal is complex conjugation: it reverses $\sigma_y$ only, so $H_+(\mathbf k)^*=\hbar wk_x+\hbar v(k_x\sigma_x-k_y\sigma_y)+\Delta\sigma_z=H_-(-\mathbf k)$. The mirror $x\to-x$ exchanges the valleys, $H_-(-k_x,k_y)=H_+(k_x,k_y)$. The mirror line is the $y$ axis and $\mathbf D$ must point along $x$. If the Hamiltonian does not depend on spin, including spin doubles $\mathbf D$, $\sigma$ and the density.

Here $\mathbf d=(sp_x,p_y,\Delta)$, $\partial_x\mathbf d=\hbar v(s,0,0)$, $\partial_y\mathbf d=\hbar v(0,1,0)$, and the cross product is $s\hbar^2v^2\hat{\mathbf z}$. By (5),
$$\Omega_s=-\frac{s\,\hbar^2v^2\Delta}{2\rho^3},\qquad \partial_x\Omega_s=\hbar v\,\frac{\partial\Omega_s}{\partial\rho}\,\frac{p_x}{\rho}=\frac{3s\,(\hbar v)^3\Delta\,p_x}{2\rho^5}. \tag{23}$$
The tilt does not change $\Omega$; it moves the Fermi contour off centre. Without tilt each valley has full rotational symmetry and no dipole. With tilt the contour shifts in opposite directions in the two valleys, which also have opposite curvature, so their dipoles add. For $\mu$ in the upper band the lower band is full and contributes $\int\partial_x\Omega=0$.

Expand $f_0(\rho+s\eta p_x)=\sum_n(s\eta p_x)^nf_0^{(n)}(\rho)/n!$ in the Fermi-sea form, with $d^2k=d^2p/(\hbar v)^2$:
$$D_x=\frac{3\hbar v\Delta}{2(2\pi)^2}\sum_s\sum_n\frac{s^{n+1}\eta^n}{n!}\int d^2p\,\frac{p_x^{n+1}f_0^{(n)}(\rho)}{\rho^5}.$$
Even $n$ vanish by the angular integral. For odd $n$, $s^{n+1}=1$ and the valley sum gives a factor 2. The angular integrals are $\int_0^{2\pi}\cos^2\phi\,d\phi=\pi$ and $\int_0^{2\pi}\cos^4\phi\,d\phi=3\pi/4$, and the radial variable is changed by $p\,dp=\rho\,d\rho$, $p^2=\rho^2-\Delta^2$. With $g_1=(\rho^2-\Delta^2)/\rho^4$ and $g_3=(\rho^2-\Delta^2)^2/\rho^4$, the prefactor of the $n=1$ term is $\frac{3\hbar v\Delta}{4\pi^2}\eta\pi$ and that of the $n=3$ term is $\frac{3\hbar v\Delta}{4\pi^2}\frac{\eta^3}{6}\frac{3\pi}4$, so
$$D_x=\frac{3\hbar w\Delta}{4\pi}\left[\int_\Delta^\infty g_1f_0'\,d\rho+\frac{\eta^2}8\int_\Delta^\infty g_3f_0'''\,d\rho+O(\eta^4)\right]. \tag{24}$$
In the second integral two partial integrations give $\int g_3''f_0'\,d\rho$; the boundary terms vanish because $g_3$ has a double zero at $\rho=\Delta$. Let $u=\Delta^2/\rho^2$, so that $du/d\rho=-2u/\rho$, $g_1=(1-u)/\rho^2$ and $g_3=(1-u)^2$. Then $g_3'=4(u-u^2)/\rho$ and
$$g_3''=\frac{4(1-2u)(-2u)-4(u-u^2)}{\rho^2}=\frac{20u^2-12u}{\rho^2}.$$
At zero temperature $f_0'=-\delta(\rho-\mu)$. With $u=\Delta^2/\mu^2$ from here on, the ratio of the second term to the first is $\eta^2g_3''/8g_1$, and $\Delta g_1(\mu)=u(1-u)/\Delta$:
$$D_x=-\frac{3\hbar w}{4\pi\Delta}\,u(1-u)\left[1+\eta^2\frac{u(5u-3)}{2(1-u)}+O(\eta^4)\right]. \tag{25}$$
The leading term, also equal to $-3\hbar w\Delta(\mu^2-\Delta^2)/4\pi\mu^4$, vanishes at the band edge, where the contour shrinks to a point, and falls as $1/\mu^2$ at high doping, where the curvature on the contour is small. The product $u(1-u)$ is largest at $u=\tfrac12$, so the extremum is at $\mu=\sqrt2|\Delta|$ with value $-3\hbar w/16\pi\Delta$. The sign of $D_x$ is opposite to that of $w\Delta$. The bracket diverges as $u\to1$ only because the leading term vanishes there; the correction itself, $\eta^2u^2(5u-3)/2$ in units of $-3\hbar w/4\pi\Delta$, tends to the finite value $\eta^2$. This is the shift of the band edge: minimizing $\varepsilon_s$ over $p_x$ puts the true band bottom at $\Delta\sqrt{1-\eta^2}$. For small $p$, $\varepsilon_s\simeq\Delta+p^2/2\Delta+s\eta p_x$, so the filled region is the disc $(p_x+s\eta\Delta)^2+p_y^2<2\Delta(\mu-\Delta)+\eta^2\Delta^2$, and integrating (23) with $\rho\simeq\Delta$ over it gives $D_x\simeq-\frac{3\hbar w}{4\pi\Delta}\left[2(\mu-\Delta)/\Delta+\eta^2\right]$, in agreement with (25). Within about $\eta^2\Delta$ of the edge the leading term alone is therefore not an approximation to $D_x$, and for $\mu<\Delta$ the zero-temperature evaluation of (24) does not apply. At finite temperature the first term of (24) is the zero-temperature leading term averaged over $\rho$ with the weight $-f_0'(\rho)$.

An exact zero-temperature reference follows from the Fermi contour. For $\mu>\Delta$ the origin is inside it. Along direction $\phi$, with $c=s\eta\cos\phi$, squaring $\rho=\mu-cp$ gives $(1-c^2)p^2+2\mu cp-(\mu^2-\Delta^2)=0$, with positive root
$$p_F(\phi)=\frac{-\mu c+\sqrt{\mu^2c^2+(1-c^2)(\mu^2-\Delta^2)}}{1-c^2}.$$
The program integrates a finite-difference derivative of $\Omega_s$ over this ellipse and tests the $\eta^2$ coefficient in (25) at three chemical potentials, and the position and value of the extremum; at $\eta=0.01$ the extremum is found at $70.71$ meV, equal to $\sqrt2\Delta$ for $\Delta=50$ meV.

In two dimensions the dipole can be nonzero only if the point group, acting in the plane, contains no rotation, and for tilted massive Dirac cones it is given by (24) and (25). What remains is to put numbers into this model, to find where the result holds, and to note what a numerical calculation must respect.
